# Why hydrogen-bonded chains and rings change alcohol permittivity in opposite directions: verification in Python

```python
"""
Result under test: four-molecule open chains have Kirkwood factor g > 1 when
the dipole projects with equal sign on both hydrogen bonds; square rings with
alternating or random side groups have g < 1; permittivity rises with g.

g = <|M|^2> / (4 mu^2), M = total dipole of a cluster, mu = molecular dipole.
Molecular dipole = O-H part (size 1, along outgoing link h)
                 + C-O part (size r, along k, pointing from O to C).
c = cosine between incoming and outgoing links of one molecule.
k makes cosine -1/3 with h and +1/3 with the incoming link direction.
Hartree atomic units with 4 pi eps0 = 1; permittivities are relative.
"""
import itertools
import numpy as np
import sympy as sp
from scipy.constants import physical_constants
from scipy.optimize import brentq


def rot_x(t):
    return np.array([[1, 0, 0], [0, np.cos(t), -np.sin(t)],
                     [0, np.sin(t), np.cos(t)]])


def rot_z(t):
    return np.array([[np.cos(t), -np.sin(t), 0],
                     [np.sin(t), np.cos(t), 0], [0, 0, 1]])


def molecule(r, c):
    """Outgoing link, incoming link direction and unit dipole, local frame."""
    h = np.array([1.0, 0.0, 0.0])
    incoming = np.array([c, -np.sqrt(1 - c * c), 0.0])
    k = -(h - incoming) / (3 * (1 - c))
    k[2] = np.sqrt(1 - k @ k)
    assert abs(k @ h + 1 / 3) < 1e-12 and abs(k @ incoming - 1 / 3) < 1e-12
    dipole = h + r * k
    return h, incoming, dipole / np.linalg.norm(dipole)


def chain_dipoles(r, c, n_torsion=6):
    """Unit dipoles of all chain conformations on a uniform torsion grid."""
    h, incoming, dipole = molecule(r, c)
    bend = rot_z(np.arccos(c))
    angles = 2 * np.pi * np.arange(n_torsion) / n_torsion
    steps = [rot_x(t) @ bend for t in angles]
    conformations = []
    for choice in itertools.product(steps, repeat=3):
        frame = np.eye(3)
        dipoles = [dipole]
        for step in choice:
            new_frame = frame @ step
            assert np.allclose(new_frame @ incoming, frame @ h)
            frame = new_frame
            dipoles.append(frame @ dipole)
        conformations.append(dipoles)
    return np.array(conformations)


def ring_dipoles(r, sides):
    """Unit dipoles of a square ring; sides are +1 or -1 for each alkyl."""
    h, incoming, dipole = molecule(r, 0.0)
    frames = [rot_z(i * np.pi / 2) for i in range(4)]
    for i in range(4):
        assert np.allclose(frames[i] @ incoming, frames[i - 1] @ h)
    assert np.allclose(sum(f @ h for f in frames), 0)
    return np.array([f @ (dipole * np.array([1, 1, s]))
                     for f, s in zip(frames, sides)])


def g_explicit(dipoles):
    total = dipoles.sum(axis=-2)
    return np.mean(np.sum(total**2, axis=-1)) / 4


def pair_cosine(dipoles, i, j):
    return np.mean(np.sum(dipoles[:, i] * dipoles[:, j], axis=-1))


def size_squared(r):
    return 1 + r * r - 2 * r / 3


def projection_product(r, c):
    return (1 - r / 3) * (c + r / 3) / size_squared(r)


def g_chain_formula(r, c):
    return 1 + projection_product(r, c) * (3 + 2 * c + c * c) / 2


def perpendicular_share(r):
    return 7 * r * r / (9 * size_squared(r))


# Chains: explicit conformations against the projection formulas.
for r_test in (0.0, 0.5, 1.3, 5.0):
    for c_test in (-0.3, 0.0, 1 / 3, 0.6):
        sample = chain_dipoles(r_test, c_test, 4)
        for i, j in itertools.combinations(range(4), 2):
            expected = projection_product(r_test, c_test) * c_test**(j - i - 1)
            assert abs(pair_cosine(sample, i, j) - expected) < 1e-10
        g_value = g_explicit(sample)
        assert abs(g_value - g_chain_formula(r_test, c_test)) < 1e-10

# Rings: every side pattern against the perpendicular-part formula.
patterns = list(itertools.product((1, -1), repeat=4))
for r_test in (0.0, 0.5, 1.3):
    for sides in patterns:
        expected = perpendicular_share(r_test) * sum(sides)**2 / 4
        assert abs(g_explicit(ring_dipoles(r_test, sides)) - expected) < 1e-10

r, c_chain = 0.5, 1 / 3
chains = chain_dipoles(r, c_chain)
rings = np.array([ring_dipoles(r, s) for s in patterns])
g_chain, g_ring = g_explicit(chains), g_explicit(rings)
g_same = g_explicit(ring_dipoles(r, (1, 1, 1, 1)))
g_alternating = g_explicit(ring_dipoles(r, (1, -1, 1, -1)))
g_cut = g_explicit(chain_dipoles(r, 0.0))
g_link_chain = g_explicit(chain_dipoles(0.0, c_chain))
g_link_cut = g_explicit(chain_dipoles(0.0, 0.0))
g_link_ring = g_explicit(ring_dipoles(0.0, (1, 1, 1, 1)))
r_reversed = 5.0
g_reversed = g_explicit(chain_dipoles(r_reversed, c_chain))
assert abs(g_ring - perpendicular_share(r)) < 1e-10
assert g_chain > 1 > g_ring and g_cut > 1 and g_reversed < 1
assert abs(g_link_cut - 1) < 1e-10 and abs(g_link_ring) < 1e-10

# Tilt at which a one-sided ring stops lowering the permittivity.
r_limit = brentq(lambda x: g_explicit(ring_dipoles(x, (1,) * 4)) - 1, 0.1, 1)
assert abs(r_limit - (-3 + np.sqrt(180)) / 19) < 1e-9

# Weak-field Boltzmann average against the zero-field fluctuation.
nodes, weights = np.polynomial.legendre.leggauss(12)
field_over_kt = 1e-3
for cluster_set, g_value in ((chains, g_chain), (rings, g_ring)):
    lengths = np.linalg.norm(cluster_set.sum(axis=1), axis=1)
    along = lengths[:, None] * nodes[None, :]
    boltzmann = weights * np.exp(field_over_kt * along)
    response = np.sum(along * boltzmann) / np.sum(boltzmann) / field_over_kt
    assert abs(response / (4 * g_value / 3) - 1) < 1e-5

# Mixture of 12 chains and 8 rings with random orientations.
# Sampling error is about 0.4 percent, so 2 percent is five standard errors.
rng = np.random.default_rng(7)
repeats = 40000
total = np.zeros((repeats, 3))
for cluster_set, count in ((chains, 12), (rings, 8)):
    lengths = np.linalg.norm(cluster_set.sum(axis=1), axis=1)
    for _ in range(count):
        direction = rng.normal(size=(repeats, 3))
        direction /= np.linalg.norm(direction, axis=1)[:, None]
        total += rng.choice(lengths, repeats)[:, None] * direction
g_sampled = np.mean(np.sum(total**2, axis=1)) / 80
g_mixed = 0.6 * g_chain + 0.4 * g_ring
assert abs(g_sampled / g_mixed - 1) < 0.02

# Electrostatics of a sphere with a central dipole in an outer field.
e_in, e_out, radius, x = sp.symbols("e_in e_out radius x", positive=True)
m_in, far_field, slope, moment = sp.symbols("m_in far_field slope moment")
inside = m_in / (e_in * x**2) + slope * x
outside = -far_field * x + moment / x**2
solution = sp.solve(
    [(inside - outside).subs(x, radius),
     (e_in * sp.diff(inside, x) - e_out * sp.diff(outside, x)).subs(x, radius)],
    [slope, moment], dict=True)[0]
field_ratio = sp.simplify(-solution[slope].subs(m_in, 0) / far_field)
outer_ratio = sp.simplify(
    solution[moment].subs({far_field: 0, e_out: 1}) / m_in)
assert sp.simplify(field_ratio - 3 * e_out / (2 * e_out + e_in)) == 0
assert sp.simplify(outer_ratio - 3 / (e_in + 2)) == 0

# Permittivity: closed form against a root of the polarization balance.
mu, density, temperature, eps_inf = 0.65, 0.0015, 300.0, 2.0
kt = temperature * physical_constants["kelvin-hartree relationship"][0]
mu_internal = mu / float(outer_ratio.subs(e_in, eps_inf))
orienting = sp.lambdify((e_out, e_in), field_ratio, "math")


def source_strength(g):
    return 4 * np.pi * density * g * mu**2 * (eps_inf + 2)**2 / (9 * kt)


def permittivity(g):
    s = eps_inf + source_strength(g)
    return (s + np.sqrt(s * s + 8 * eps_inf**2)) / 4


def permittivity_from_balance(g):
    def balance(eps):
        polarization = (density * g * mu_internal**2 / (3 * kt)
                        * orienting(eps, eps_inf))
        return (eps - eps_inf) / (4 * np.pi) - polarization
    return brentq(balance, eps_inf - 0.5, 500.0, xtol=1e-12)


for g_value in (0.0, g_ring, g_same, 1.0, g_cut, g_chain):
    assert abs(permittivity(g_value)
               - permittivity_from_balance(g_value)) < 1e-8
balanced_grid = [permittivity_from_balance(g) for g in np.linspace(0, 4, 30)]
assert np.all(np.diff(balanced_grid) > 0)

ratio_balance = (g_chain - 1) / (1 - g_ring)
chain_share = 1 / (1 + ratio_balance)

print("MODEL INPUTS")
print(f"C-O part / O-H part of dipole, r = {r:.2f}")
print(f"link cosine c, chain = {c_chain:.4f}; ring = {0.0:.4f}")
print(f"molecular dipole mu = {mu:.3f} a.u.")
print(f"number density = {density:.4f} bohr^-3")
print(f"temperature = {temperature:.1f} K; kT = {kt:.6e} hartree")
print(f"high-frequency permittivity = {eps_inf:.2f}")
print("CHAIN, tetrahedral, free torsions")
print(f"squared dipole size m^2 (O-H part = 1) = {size_squared(r):.4f}")
print(f"outgoing projection d = {1 - r / 3:.4f}")
print(f"incoming projection p = {c_chain + r / 3:.4f}")
for s in (1, 2, 3):
    print(f"mean cosine, separation {s} = {pair_cosine(chains, 0, s):.4f}")
print(f"g chain = {g_chain:.4f}")
print("RING, square")
print(f"perpendicular share q = {perpendicular_share(r):.4f}")
print(f"mean cosine, neighbours, random sides = "
      f"{abs(pair_cosine(rings, 0, 1)):.4f}")
print(f"mean cosine, opposite, random sides = {pair_cosine(rings, 0, 2):.4f}")
print(f"g ring, random sides = {g_ring:.4f}")
print(f"g ring, alternating sides = {abs(g_alternating):.4f}")
print(f"g ring, all on one side = {g_same:.4f}")
print("CONTROLS AND EXCEPTIONS")
print(f"g cut ring, right angles, free torsions = {g_cut:.4f}")
print(f"g chain, r = 0, tetrahedral = {g_link_chain:.4f}")
print(f"g cut ring, r = 0, right angles = {g_link_cut:.4f}")
print(f"g closed ring, r = 0 = {abs(g_link_ring):.4f}")
print(f"r where one-sided ring reaches g = 1: {r_limit:.4f}")
print(f"g tetrahedral chain at r = {r_reversed:.1f}: {g_reversed:.4f}")
print("PERMITTIVITY (relative, dimensionless)")
print(f"internal dipole = {mu_internal:.4f} a.u.")
print(f"Y for g = 1: {source_strength(1.0):.4f}")
print(f"Y chain = {source_strength(g_chain):.4f}")
print(f"Y ring, random sides = {source_strength(g_ring):.4f}")
print(f"eps unassociated, g = 1: {permittivity(1.0):.3f}")
print(f"eps chains = {permittivity(g_chain):.3f}")
print(f"eps rings, random sides = {permittivity(g_ring):.3f}")
print(f"eps rings, alternating sides = {permittivity(g_alternating):.3f}")
print(f"eps rings, all on one side = {permittivity(g_same):.3f}")
print(f"eps cut rings = {permittivity(g_cut):.3f}")
print("MIXTURE")
print(f"g, 60% chain and 40% ring molecules, formula = {g_mixed:.4f}")
print(f"g, same mixture, random sampling = {g_sampled:.3f}")
print(f"ring/chain molecule ratio for g = 1: {ratio_balance:.4f}")
print(f"chain share at balance, no monomers = {100 * chain_share:.2f} %")
print("done: every assertion held")
```

Running it gives:

```
MODEL INPUTS
C-O part / O-H part of dipole, r = 0.50
link cosine c, chain = 0.3333; ring = 0.0000
molecular dipole mu = 0.650 a.u.
number density = 0.0015 bohr^-3
temperature = 300.0 K; kT = 9.500435e-04 hartree
high-frequency permittivity = 2.00
CHAIN, tetrahedral, free torsions
squared dipole size m^2 (O-H part = 1) = 0.9167
outgoing projection d = 0.8333
incoming projection p = 0.5000
mean cosine, separation 1 = 0.4545
mean cosine, separation 2 = 0.1515
mean cosine, separation 3 = 0.0505
g chain = 1.8586
RING, square
perpendicular share q = 0.2121
mean cosine, neighbours, random sides = 0.0000
mean cosine, opposite, random sides = -0.7879
g ring, random sides = 0.2121
g ring, alternating sides = 0.0000
g ring, all on one side = 0.8485
CONTROLS AND EXCEPTIONS
g cut ring, right angles, free torsions = 1.2273
g chain, r = 0, tetrahedral = 1.6296
g cut ring, r = 0, right angles = 1.0000
g closed ring, r = 0 = 0.0000
r where one-sided ring reaches g = 1: 0.5482
g tetrahedral chain at r = 5.0: 0.8889
PERMITTIVITY (relative, dimensionless)
internal dipole = 0.8667 a.u.
Y for g = 1: 14.9026
Y chain = 27.6977
Y ring, random sides = 3.1612
eps unassociated, g = 1: 8.682
eps chains = 14.982
eps rings, random sides = 3.205
eps rings, alternating sides = 2.000
eps rings, all on one side = 7.586
eps cut rings = 10.338
MIXTURE
g, 60% chain and 40% ring molecules, formula = 1.2000
g, same mixture, random sampling = 1.194
ring/chain molecule ratio for g = 1: 1.0897
chain share at balance, no monomers = 47.85 %
done: every assertion held
```
